**Celio's method for muon relaxation: Trotter bias and random-phase variance**

A static muon spin is coupled to N unpolarized nuclei by H = Σ_j H_j; D is the nuclear dimension, A = ⟨↑|U†σ_zU|↑⟩, P = Tr A/D is the polarization, and τ is the step of the first-order product of the factors exp(−iH_jτ). For a muon-up state with equal moduli and random phases on the nuclear basis, the estimate p has mean P and variance Σ_{m≠n}|A_mn|²/D² = v/D with v ≤ 1 − P². The program asserts that the pair-gate routine equals dense matrix exponentials, that enumeration of all 3⁸ phase sets and 2⁸ sign sets reproduces the mean and the two variance formulas, and that the second moment, the t⁴ short-time law and the closed-form variances for one and two axial nuclei hold. It also asserts the commutator bound and first order of the operator error, the identity P_fwd(B) = P_rev(−B), and bias ratios on halving τ near 4 (zero field), 2 (field) and 4 (field, symmetric step). For a model cluster of 6 + 8 spin-½ nuclei with the proton gyromagnetic ratio, it asserts the variance bound against diagonalization for N ≤ 8, agreement of sampled and predicted scatter for N = 6 and 8, a log–log slope within 0.1 of −½ for N = 6 to 12, and agreement with a sparse exponential on two states for N = 14. The output shows the single-state error at t = 4 µs rising from 0 (N = 1) to 0.175 (N = 2) and then falling to about 0.004 (N = 14), with v near 0.32 once the first shell is complete, a fitted slope of −0.478, and a Trotter bias of −5×10⁻⁴ at τ = 0.2 µs.

## Program and output

```python
# Celio's method: muon spin S = sigma/2 coupled to N nuclei, hbar = 1, rates in rad/us.
# H = sum_j H_j, H_j = w_j [S.I_j - 3 (S.n_j)(I_j.n_j)] + quadrupole + nuclear Zeeman.
# D = nuclear dimension, A = <up|U^+ sigma_z U|up>, polarization P = Tr A / D.
# Under test: for |psi> = |up> (x) D^-1/2 sum_m exp(i theta_m)|m>, p = <psi|U^+ sigma_z U|psi>
# has mean P and variance sum_{m!=n}|A_mn|^2 / D^2 = v/D with v <= 1 - P^2;
# the first-order Trotter product (step tau) biases P by O(tau^2) in zero field, O(tau) in a field.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.linalg import expm
from scipy.sparse.linalg import expm_multiply
from scipy import constants as sc
from numpy.linalg import matrix_power, norm

rng = np.random.default_rng(12345)
ZERO = np.zeros(3)
RATIO = 0.3  # model gamma_nucleus/gamma_muon, used only in the field tests

def spin_matrices(s):
    m = s - np.arange(int(round(2 * s + 1)))
    jp = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(jp + jp.T) / 2 + 0j, (jp - jp.T) / 2j, np.diag(m) + 0j]

S = spin_matrices(0.5)

def nucleus(spin, w, direction, wq=0.0):
    n = np.array(direction, float)
    return dict(s=spin, w=w, n=n / norm(n), wq=wq, d=int(round(2 * spin + 1)))

def local_ops(nuc, larmor):
    I = spin_matrices(nuc["s"])
    n, s = nuc["n"], nuc["s"]
    In = sum(n[a] * I[a] for a in range(3))
    b = [nuc["w"] * (I[a] - 3 * n[a] * In) for a in range(3)]
    own = nuc["wq"] * (3 * In @ In - s * (s + 1) * np.eye(nuc["d"]))
    return b, own - RATIO * sum(larmor[a] * I[a] for a in range(3))

def dim(cl):
    return int(np.prod([x["d"] for x in cl]))

def full_term(cl, j, larmor=ZERO):
    b, own = local_ops(cl[j], larmor)
    left, right = sp.identity(dim(cl[:j])), sp.identity(dim(cl[j + 1:]))
    emb = lambda mu, op: sp.kron(mu, sp.kron(left, sp.kron(op, right)), format="csr")
    return emb(S[0], b[0]) + emb(S[1], b[1]) + emb(S[2], b[2]) + emb(np.eye(2), own)

def full_h(cl):
    h = full_term(cl, 0)
    for j in range(1, len(cl)):
        h = h + full_term(cl, j)
    return h

def celio_steps(psi, cl, tau, nsteps):
    gates = []
    for x in cl:
        b, own = local_ops(x, ZERO)
        pair = sum(np.kron(S[a], b[a]) for a in range(3)) + np.kron(np.eye(2), own)
        gates.append(expm(-1j * tau * pair))
    lefts = [dim(cl[:j]) for j in range(len(cl))]
    for _ in range(nsteps):
        for g, x, L in zip(gates, cl, lefts):
            y = psi.reshape(2, L, x["d"], -1).transpose(0, 2, 1, 3).reshape(2 * x["d"], -1)
            psi = (g @ y).reshape(2, x["d"], L, -1).transpose(0, 2, 1, 3).reshape(psi.shape)
    return psi

def muon_up(nuclear):
    return np.vstack([nuclear, np.zeros_like(nuclear)]).astype(complex)

def random_states(D, R):
    return muon_up(np.exp(2j * np.pi * rng.random((D, R))) / np.sqrt(D))

def sigma_z(psi):
    w, D = np.abs(psi) ** 2, psi.shape[0] // 2
    return w[:D].sum(0) - w[D:].sum(0)

def block_a(U):
    D = U.shape[0] // 2
    up, dn = U[:D, :D], U[D:, :D]
    return up.conj().T @ up - dn.conj().T @ dn

def pol(U):
    return np.trace(block_a(U)).real / (U.shape[0] // 2)

def off(A):
    return A - np.diag(np.diag(A))

def phase_var(A):
    return norm(off(A)) ** 2 / len(A) ** 2

def exact_u(H, t):
    w, V = np.linalg.eigh(H)
    return (V * np.exp(-1j * w * t)) @ V.conj().T

def second_moment(cl):
    return sum(x["w"] ** 2 * x["s"] * (x["s"] + 1) * (5 - 3 * x["n"][2] ** 2) / 3 for x in cl)

def step(terms, tau):
    U = np.eye(len(terms[0]), dtype=complex)
    for h in terms:
        U = expm(-1j * tau * h) @ U
    return U

# ---- Trotter tests on a low-symmetry cluster, spins 1/2, 1, 3/2 ----
gen = [nucleus(0.5, 0.5, (1, 0.3, 0.8)), nucleus(1.0, 0.3, (-0.4, 1, 0.5), 0.4),
       nucleus(1.5, 0.2, (0.2, -0.7, -1), 0.3)]
Dg = dim(gen)
def terms_for(larmor):
    muon = -np.kron(sum(larmor[a] * S[a] for a in range(3)), np.eye(Dg))
    return [muon] + [full_term(gen, j, larmor).toarray() for j in range(3)]
field = np.array([0.6, -0.3, 0.45])
zf, wf, rf = terms_for(ZERO), terms_for(field), terms_for(-field)
assert norm(celio_steps(np.eye(2 * Dg, dtype=complex), gen, 0.2, 7)
            - matrix_power(step(zf, 0.2), 7)) < 1e-11
Ue = exact_u(sum(zf), 2.0)
sz = np.kron(2 * S[2], np.eye(Dg))
assert abs(pol(Ue) - np.trace(sz @ Ue.conj().T @ sz @ Ue).real / (2 * Dg)) < 1e-12
assert abs(2 * (1 - pol(exact_u(sum(zf), 0.01))) / 1e-4 / second_moment(gen) - 1) < 1e-3
def bias(terms, tau, symmetric=False):
    U = step(terms[::-1], tau / 2) @ step(terms, tau / 2) if symmetric else step(terms, tau)
    return norm([pol(matrix_power(U, round(t / tau))) - pol(exact_u(sum(terms), t))
                 for t in (1.0, 2.0, 3.0, 4.0)])
op_err = [norm(matrix_power(step(zf, x), round(2 / x)) - Ue, 2) for x in (0.02, 0.01)]
op_bound = 2.0 * 0.02 / 2 * sum(norm(a @ b - b @ a, 2) for a, b in itertools.combinations(zf, 2))
r_zf = bias(zf, 0.05) / bias(zf, 0.025)
r_wf = bias(wf, 0.004) / bias(wf, 0.002)
r_sym = bias(wf, 0.05, True) / bias(wf, 0.025, True)
assert op_err[0] < op_bound and abs(op_err[0] / op_err[1] - 2) < 0.1
assert abs(r_zf - 4) < 0.15 and abs(r_wf - 2) < 0.15 and abs(r_sym - 4) < 0.15
p10 = lambda terms: pol(matrix_power(step(terms, 0.2), 10))
assert abs(p10(zf) - p10(zf[::-1])) < 1e-12 and abs(p10(wf) - p10(rf[::-1])) < 1e-12
assert abs(p10(wf) - p10(wf[::-1])) > 1e-5
print("test cluster spins 1/2,1,3/2: w = 0.5,0.3,0.2; wq = 0,0.4,0.3 rad/us; D =", Dg)
print("muon Larmor vector (rad/us):", field, " nuclear/muon ratio", RATIO)
print(f"operator error t=2us: tau=0.02us {op_err[0]:.3e} (bound {op_bound:.3e}), 0.01us {op_err[1]:.3e}")
print(f"P bias ratio on halving tau: zero field {r_zf:.3f}, field {r_wf:.3f}, field symmetric {r_sym:.3f}")
print(f"tau=0.2us, t=2us: zero field P_fwd {p10(zf):.8f}, P_rev {p10(zf[::-1]):.8f}")
print(f"field: P_fwd(B) {p10(wf):.8f}, P_rev(B) {p10(wf[::-1]):.8f}, P_rev(-B) {p10(rf[::-1]):.8f}")

# ---- exact enumeration of all discrete phase sets, three spins 1/2 ----
tri = [nucleus(0.5, x["w"], x["n"]) for x in gen]
A3 = block_a(matrix_power(step([full_term(tri, j).toarray() for j in range(3)], 0.3), 10))
for M, formula in ((3, phase_var(A3)), (2, 2 * norm(off(A3).real) ** 2 / 64)):
    k = np.array(list(itertools.product(range(M), repeat=8))).T
    p = sigma_z(celio_steps(muon_up(np.exp(2j * np.pi * k / M) / np.sqrt(8)), tri, 0.3, 10))
    assert abs(p.mean() - np.trace(A3).real / 8) < 1e-12 and abs(p.var() - formula) < 1e-12
    print(f"D=8, t=3us, all {M}^8 phase sets: mean {p.mean():.6f}, var {p.var():.6e}, formula {formula:.6e}")
H3 = full_h(tri).toarray()
hh = H3[8:, :8].conj().T @ H3[8:, :8]
short = phase_var(block_a(exact_u(H3, 0.01))) / (4 * 0.01 ** 4 * norm(off(hh)) ** 2 / 64)
assert abs(short - 1) < 0.03
print(f"variance / t^4 law at t=0.01us: {short:.4f}")

# ---- worked example ----
pc = sc.physical_constants
g_mu = abs(pc["muon g factor"][0]) * sc.e / (2 * pc["muon mass"][0])
g_p = pc["proton gyromag. ratio"][0]
coupling = lambda r: sc.mu_0 * sc.hbar * g_mu * g_p / (4 * np.pi * r ** 3) * 1e-6
r1, T, tau, nst = 2e-10, 4.0, 0.2, 20
w1, w2 = coupling(r1), coupling(np.sqrt(3) * r1)
shell = [nucleus(0.5, w1, sg * np.eye(3)[a]) for a in (2, 0, 1) for sg in (1, -1)]
shell += [nucleus(0.5, w2, d) for d in itertools.product((1, -1), repeat=3)]
print(f"gamma/2pi: muon {g_mu/2e6/np.pi:.4f} MHz/T, proton {g_p/2e6/np.pi:.4f} MHz/T")
print(f"r1 = {r1*1e10:.3f} A, w1 = {w1:.5f} rad/us; r2 = {np.sqrt(3)*r1*1e10:.3f} A, w2 = {w2:.5f} rad/us")
print(f"t = {T} us, tau = {tau} us, steps = {nst}")
exact = {}
for N in range(1, 9):
    D = 2 ** N
    A = block_a(exact_u(full_h(shell[:N]).toarray(), T))
    P, var = np.trace(A).real / D, phase_var(A)
    exact[N] = (P, var)
    assert var <= (1 - P * P) / D
    print(f"exact N={N} D={D}: P {P:.5f}, std {np.sqrt(var):.5f}, v {D*var:.4f}, bound {np.sqrt((1-P*P)/D):.5f}")
flip = 2 / 3 * np.sin(np.sqrt(3) * w1 * T / 2) ** 2
assert exact[1][1] < 1e-24 and abs(np.sqrt(exact[2][1]) - np.sqrt(2) * flip / 4) < 1e-12
print(f"N=2 triplet flip probability q {flip:.5f}, sqrt(2)q/4 = {np.sqrt(2)*flip/4:.5f}")

stds = {}
for N, R in ((6, 400), (8, 400), (10, 150), (12, 48)):
    D = 2 ** N
    p = sigma_z(celio_steps(random_states(D, R), shell[:N], tau, nst))
    stds[N] = p.std(ddof=1)
    assert stds[N] < np.sqrt((1 - p.mean() ** 2) / D) * (1 + 3 / np.sqrt(2 * R))
    print(f"sampled N={N} D={D} R={R}: mean {p.mean():.5f}, std {stds[N]:.5f}, v {D*stds[N]**2:.3f}")
    if N in exact:
        At = block_a(celio_steps(muon_up(np.eye(D)), shell[:N], tau, nst))
        half = pol(celio_steps(muon_up(np.eye(D)), shell[:N], tau / 2, 2 * nst))
        Pt, st = np.trace(At).real / D, np.sqrt(phase_var(At))
        assert abs(Pt - exact[N][0]) < 0.01
        assert abs(p.mean() - Pt) < 4 * st / np.sqrt(R)
        assert abs(stds[N] / st - 1) < 0.16  # about four standard errors of a 400-sample std
        print(f"  full trace: bias {Pt-exact[N][0]:.3e} (tau/2: {half-exact[N][0]:.3e}), predicted std {st:.5f}")
slope = np.polyfit([N * np.log(2) for N in stds], np.log(list(stds.values())), 1)[0]
assert abs(slope + 0.5) < 0.1
print(f"slope of ln(std) against ln(D), N=6..12: {slope:.3f}")

D, R = 2 ** 14, 16
H14 = full_h(shell)
m2 = second_moment(shell)
assert abs(4 * (np.abs(H14[D:, :D].data) ** 2).sum() / D / m2 - 1) < 1e-12
print(f"N=14: D={D}, M2 = {m2:.5f} us^-2, sqrt(M2) = {np.sqrt(m2):.5f} us^-1")
print(f"memory: state {2*D*16/2**20:.2f} MiB, dense matrix {(2*D)**2*16/2**30:.1f} GiB")
start = random_states(D, R)
psi = start
for block in range(1, 5):
    psi = celio_steps(psi, shell, tau, 5)
    p = sigma_z(psi)
    print(f"N=14 R={R} t={block*5*tau:.1f}us: P {p.mean():.5f} +- {p.std(ddof=1)/np.sqrt(R):.5f}, std {p.std(ddof=1):.5f}")
ref = sigma_z(expm_multiply(-1j * T * H14, start[:, :2]))
assert np.max(np.abs(ref - p[:2])) < 0.015
assert p.std(ddof=1) < 0.5 * stds[10]
print(f"N=14 t=4us: v {D*p.var(ddof=1):.3f}, bound on std {np.sqrt((1-p.mean()**2)/D):.5f}")
print(f"same two states: Trotter {p[0]:.5f} {p[1]:.5f}, sparse exponential {ref[0]:.5f} {ref[1]:.5f}")
print("all tests passed")
```

Printed output:

```
test cluster spins 1/2,1,3/2: w = 0.5,0.3,0.2; wq = 0,0.4,0.3 rad/us; D = 24
muon Larmor vector (rad/us): [ 0.6  -0.3   0.45]  nuclear/muon ratio 0.3
operator error t=2us: tau=0.02us 6.740e-03 (bound 1.320e-02), 0.01us 3.370e-03
P bias ratio on halving tau: zero field 4.000, field 1.999, field symmetric 4.000
tau=0.2us, t=2us: zero field P_fwd 0.24590746, P_rev 0.24590746
field: P_fwd(B) 0.05881676, P_rev(B) 0.02648089, P_rev(-B) 0.05881676
D=8, t=3us, all 3^8 phase sets: mean 0.080998, var 5.689111e-02, formula 5.689111e-02
D=8, t=3us, all 2^8 phase sets: mean 0.080998, var 5.670324e-02, formula 5.670324e-02
variance / t^4 law at t=0.01us: 1.0000
gamma/2pi: muon 135.5388 MHz/T, proton 42.5775 MHz/T
r1 = 2.000 A, w1 = 0.30032 rad/us; r2 = 3.464 A, w2 = 0.05780 rad/us
t = 4.0 us, tau = 0.2 us, steps = 20
exact N=1 D=2: P 0.68058, std 0.00000, v 0.0000, bound 0.51808
exact N=2 D=4: P 0.50397, std 0.17537, v 0.1230, bound 0.43186
exact N=3 D=8: P 0.21168, std 0.17083, v 0.2335, bound 0.34554
exact N=4 D=16: P 0.14666, std 0.13577, v 0.2949, bound 0.24730
exact N=5 D=32: P 0.09017, std 0.09374, v 0.2812, bound 0.17606
exact N=6 D=64: P 0.11656, std 0.07019, v 0.3153, bound 0.12415
exact N=7 D=128: P 0.11797, std 0.04982, v 0.3177, bound 0.08777
exact N=8 D=256: P 0.11938, std 0.03536, v 0.3201, bound 0.06205
N=2 triplet flip probability q 0.49603, sqrt(2)q/4 = 0.17537
sampled N=6 D=64 R=400: mean 0.11397, std 0.06648, v 0.283
  full trace: bias -5.092e-04 (tau/2: -1.274e-04), predicted std 0.07023
sampled N=8 D=256 R=400: mean 0.11701, std 0.03609, v 0.333
  full trace: bias -5.134e-04 (tau/2: -1.284e-04), predicted std 0.03540
sampled N=10 D=1024 R=150: mean 0.12177, std 0.01951, v 0.390
sampled N=12 D=4096 R=48: mean 0.12448, std 0.00895, v 0.328
slope of ln(std) against ln(D), N=6..12: -0.478
N=14: D=16384, M2 = 0.56789 us^-2, sqrt(M2) = 0.75358 us^-1
memory: state 0.50 MiB, dense matrix 16.0 GiB
N=14 R=16 t=1.0us: P 0.74540 +- 0.00048, std 0.00193
N=14 R=16 t=2.0us: P 0.26765 +- 0.00120, std 0.00481
N=14 R=16 t=3.0us: P 0.03569 +- 0.00127, std 0.00509
N=14 R=16 t=4.0us: P 0.12812 +- 0.00107, std 0.00429
N=14 t=4us: v 0.302, bound on std 0.00775
same two states: Trotter 0.12988 0.12395, sparse exponential 0.13017 0.12391
all tests passed
```
